# Hydrogenic donor in a magnetic field: binding and magnetic freeze-out: verification in Python

```python
"""Hydrogenic donor in a magnetic field, and magnetic freeze-out.

Effective Hartree units: H = p^2/2 + gamma^2 rho^2/8 - 1/r for m = 0,
gamma = hbar omega_c/(2 Ry*), binding = gamma/2 - E.
Results under test:
  weak field:   E = -1/2 + gamma^2/4 - 53 gamma^4/192 + ...
  strong field: binding = kappa^2/2, with
    kappa + 2 ln(kappa) + 2 digamma(1-1/kappa) + 3 Euler + ln(2) = ln(gamma)
  ionization:   n(n+N_A)/(N_D-N_A-n) = K(gamma,T)
    K = (T/2pi)^(3/2) * r/(1-exp(-r)) * exp(-binding/T), r = gamma/T.
Here n is the free density, N_D and N_A are donor and acceptor densities,
and T denotes k_B times temperature in effective Hartree.
Of the donor's bound states, K includes only the ground orbital.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import digamma, erfcx, expit

EULER = np.euler_gamma


def donor(gamma, neighbours=2, count=26):
    """Variational ground state: energy, <rho^2>, <z^2>."""
    alpha = 0.015 * 2.0 ** np.arange(count)
    pairs = np.array([(gamma / 4 + alpha[i], alpha[j])
                      for i in range(count) for j in range(count)
                      if abs(i - j) <= neighbours])
    a, b = pairs.T
    a_sum, b_sum = a[:, None] + a, b[:, None] + b
    overlap = np.pi ** 1.5 / (a_sum * np.sqrt(b_sum))
    kinetic = overlap * (2 * np.outer(a, a) / a_sum
                         + np.outer(b, b) / b_sum)
    root = np.sqrt(1 - b_sum / a_sum + 1e-30 + 0j)
    coulomb = -2 * np.pi / a_sum * np.real(np.arctanh(root) / root)
    rho2 = overlap / a_sum
    z2 = overlap / (2 * b_sum)
    hamiltonian = kinetic + coulomb + gamma ** 2 * rho2 / 8
    scale = np.sqrt(np.diag(overlap))
    norm = np.outer(scale, scale)
    weights, vectors = eigh(overlap / norm)
    keep = weights > 1e-10
    transform = vectors[:, keep] / np.sqrt(weights[keep])
    reduced = transform.T @ (hamiltonian / norm) @ transform
    energy, state = eigh((reduced + reduced.T) / 2, subset_by_index=[0, 0])
    c = transform @ state[:, 0]
    return energy[0], c @ (rho2 / norm) @ c, c @ (z2 / norm) @ c


def binding(gamma):
    return gamma / 2 - donor(gamma)[0]


def weak_energy(gamma):
    return -0.5 + gamma ** 2 / 4 - 53 * gamma ** 4 / 192


def matched_kappa(log_gamma):
    def mismatch(k):
        return (k + 2 * np.log(k) + 2 * digamma(1 - 1 / k)
                + 3 * EULER + np.log(2) - log_gamma)
    return brentq(mismatch, 1 + 1e-9, log_gamma + 10, xtol=1e-12)


def landau_potential(z, gamma):
    return -np.sqrt(np.pi * gamma / 2) * erfcx(np.sqrt(gamma / 2) * z)


def adiabatic_kappa(gamma):
    """Even ground state in the lowest-Landau-level average potential."""
    def slope_at_origin(k):
        start = 20.0
        solution = solve_ivp(
            lambda z, u: k * k + 2 * landau_potential(z, gamma) - u * u,
            (start, 0.0), [-k + 1 / (k * start)], method="DOP853",
            rtol=1e-10, atol=1e-12)
        assert solution.success
        return solution.y[0, -1]
    return brentq(slope_at_origin, 1.2, np.log(gamma) + 3, xtol=1e-10)


# Weak-field coefficient from the first-order wavefunction.
r, c = sp.symbols("r c", positive=True)
p2 = (3 * c ** 2 - 1) / 2
f = -r ** 3 / 36 - r ** 2 / 12 + (r ** 3 / 36 + r ** 2 / 24) * p2
perturbation = r ** 2 * (1 - c ** 2) / 8
laplacian = (sp.diff(r ** 2 * sp.diff(f, r), r)
             + sp.diff((1 - c ** 2) * sp.diff(f, c), c)) / r ** 2
residual = laplacian / 2 - sp.diff(f, r) - perturbation + sp.Rational(1, 4)
assert sp.simplify(residual) == 0
angular = sp.integrate(sp.expand((perturbation - sp.Rational(1, 4)) * f),
                       (c, -1, 1))
second = sp.integrate(sp.expand(2 * r ** 2 * angular) * sp.exp(-2 * r),
                      (r, 0, sp.oo))
assert sp.simplify(second + sp.Rational(53, 192)) == 0

# Full three-dimensional solution against the weak-field series.
energy0, rho2_0, z2_0 = donor(0.0)
assert abs(energy0 + 0.5) < 5e-6
assert abs(rho2_0 - 2) < 2e-3 and abs(z2_0 - 1) < 2e-3
for g in (0.1, 0.2):
    # The allowance is the next series order plus finite-basis error.
    assert abs(donor(g)[0] - weak_energy(g)) < 1.5 * g ** 6 + 5e-6
step = 0.02
derivative = (donor(1 + step)[0] - donor(1 - step)[0]) / (2 * step)
assert abs(derivative - donor(1.0)[1] / 4) < 1e-3

# Landau average, its integral, and the outer Coulomb solution.
direct = quad(lambda s: np.exp(-s) / np.sqrt(2 * s / 3 + 0.7 ** 2),
              0, np.inf)[0]
assert abs(direct + landau_potential(0.7, 3.0)) < 1e-7
inner = sum(quad(lambda z: -landau_potential(z, 1.0), lo, hi)[0]
            for lo, hi in ((0, 2), (2, 20), (20, 200)))
assert abs(inner - (np.log(200) + np.log(2) / 2 + EULER / 2)) < 1e-4
k_test, z_test = 2.7, 1e-7


def outer(z):
    return mp.whitw(1 / mp.mpf(k_test), mp.mpf("0.5"), 2 * k_test * z)


outer_slope = float(mp.diff(outer, z_test) / outer(z_test))
outer_formula = -k_test - 2 * (np.log(2 * k_test * z_test)
                               + digamma(1 - 1 / k_test) + 2 * EULER)
assert abs(outer_slope - outer_formula) < 1e-3

# Matching against the one-dimensional equation and the full problem.
adiabatic_error = {}
for g in (1e4, 1e6, 1e8):
    adiabatic_error[g] = abs(adiabatic_kappa(g) - matched_kappa(np.log(g)))
assert adiabatic_error[1e4] < 0.05 and adiabatic_error[1e8] < 1e-3
error_ratio = adiabatic_error[1e6] / adiabatic_error[1e8]
assert 5 < error_ratio < 20
full_error = {}
for g in (1e2, 1e3, 1e4):
    full_kappa = np.sqrt(2 * binding(g))
    full_error[g] = abs(full_kappa - matched_kappa(np.log(g)))
    assert full_error[g] * np.sqrt(g) < 2
assert full_error[1e4] < full_error[1e3] < full_error[1e2]
adiabatic_binding = {g: adiabatic_kappa(g) ** 2 / 2 for g in (10., 100., 1000.)}
for g, value in adiabatic_binding.items():
    assert binding(g) > value
limit_ratios = {L: (matched_kappa(L) / L) ** 2 for L in (1e2, 1e4, 1e6)}
assert limit_ratios[1e2] < limit_ratios[1e4] < limit_ratios[1e6]
assert abs(limit_ratios[1e6] - 1) < 1e-4

# Round parameters of the model semiconductor.
mass, permittivity, temperature = 0.015, 16.0, 2.0
donors_cm, acceptors_cm = 1e13, 5e12
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
energy_unit = hartree * mass / permittivity ** 2
length_unit = bohr * permittivity / mass
mev = energy_unit / const.e * 1e3
field_unit = energy_unit * mass * const.m_e / (const.hbar * const.e)
density_unit = length_unit ** -3 * 1e-6
thermal = const.k * temperature / energy_unit
kelvin_unit = energy_unit / const.k


def ionization_constant(gamma, T, bound):
    ratio = gamma / T
    levels = 1.0 if ratio == 0 else ratio / (-np.expm1(-ratio))
    return (T / (2 * np.pi)) ** 1.5 * levels * np.exp(-bound / T)


def free_density(gamma, bound):
    K = ionization_constant(gamma, thermal, bound) * density_unit
    available = donors_cm - acceptors_cm
    total = acceptors_cm + K
    return 2 * K * available / (total + np.sqrt(total ** 2
                                                + 4 * K * available))


def fermi_density(gamma, bound):
    """Charge neutrality with explicit spin-split Landau levels."""
    splitting = 0.3 * gamma
    k = np.linspace(0, np.sqrt(80 * thermal), 2001)
    levels = np.arange(41)[:, None] * gamma + k ** 2 / 2

    def electrons(mu):
        occupation = sum(expit((mu - levels - s * splitting / 2) / thermal)
                         for s in (-1, 1)).sum(axis=0)
        integral = (k[1] - k[0]) * (occupation.sum()
                                  - (occupation[0] + occupation[-1]) / 2)
        return gamma / (2 * np.pi) * integral / np.pi * density_unit

    def neutrality(mu):
        filled = sum(np.exp((mu + bound - s * splitting / 2) / thermal)
                     for s in (-1, 1))
        return electrons(mu) + acceptors_cm - donors_cm / (1 + filled)

    mu = brentq(neutrality, -20, 1, xtol=1e-13)
    return electrons(mu)


for field in (0.2, 1.0):
    g = field / field_unit
    bound = binding(g)
    assert abs(fermi_density(g, bound) / free_density(g, bound) - 1) < 0.01

# Signs of the field effect on ionization in the two limits.
g_small = 0.05
for T in (0.1, 0.2163):
    numerical = np.log(ionization_constant(g_small, T, binding(g_small))
                       / ionization_constant(0, T, -energy0))
    predicted = g_small ** 2 * (1 / (4 * T) - 1 / (24 * T ** 2))
    assert abs(numerical / predicted - 1) < 0.05
g5 = 5 / field_unit
energy5, rho2_5, z2_5 = donor(g5)
bound5 = g5 / 2 - energy5
growth5 = g5 / 2 - g5 ** 2 * rho2_5 / 4
for factor, sign in ((0.5, -1), (2.0, 1)):
    T = factor * growth5
    low, high = [ionization_constant(g, T, binding(g))
                 for g in (0.98 * g5, 1.02 * g5)]
    assert sign * np.log(high / low) > 0
n_zero, n_five = free_density(0, -energy0), free_density(g5, bound5)
n_fixed = free_density(g5, -energy0)
assert n_fixed > n_zero > n_five

# Basis convergence for all tabulated strengths.
table = (0.1, 1.0, 10.0, 100.0, 1000.0)
basis_change = max(abs((g / 2 - donor(g, neighbours=1)[0]) / binding(g) - 1)
                   for g in table)
assert basis_change < 1e-3

print(f"effective mass = {mass:.3f} m_e")
print(f"relative permittivity = {permittivity:.1f}")
print(f"temperature = {temperature:.1f} K")
print(f"donor density = {donors_cm:.1e} cm^-3")
print(f"acceptor density = {acceptors_cm:.1e} cm^-3")
print(f"effective Hartree = {mev:.4f} meV")
print(f"effective Rydberg = {mev/2:.4f} meV")
print(f"effective Bohr radius = {length_unit*1e9:.2f} nm")
print(f"field at gamma=1 = {field_unit:.4f} T")
print(f"thermal energy = {thermal:.4f} Ha*")
print(f"N_D^(1/3) a* = {(donors_cm/density_unit)**(1/3):.3f} (no unit)")
print("Binding in Ha*: gamma, full, weak, matched, ln^2/2")
for g in table:
    weak = g / 2 - weak_energy(g)
    strong = matched_kappa(np.log(g)) ** 2 / 2
    print(f"{g:.1f} {binding(g):.4f} {weak:.4g} {strong:.4f} "
          f"{np.log(g)**2/2:.4f}")
print(f"largest relative basis change = {basis_change:.1e} (no unit)")
print("Landau-average binding in Ha*: gamma, value")
for g, value in adiabatic_binding.items():
    print(f"{g:.0f} {value:.4f}")
print("Full minus matched kappa, magnitude in 1/a*")
for g, value in full_error.items():
    print(f"gamma={g:.0e}: {value:.5f}")
print(f"1D matching error ratio, 1e6/1e8 = {error_ratio:.2f} (no unit)")
print("Matched binding / (ln^2/2), no unit")
for L, value in limit_ratios.items():
    print(f"ln(gamma)={L:.0e}: {value:.5f}")
print("Field/T, gamma, binding/meV, free density/cm^-3")
for field in (0.0, 0.2, 0.5, 1.0, 2.0, 5.0):
    g = field / field_unit
    bound = binding(g)
    print(f"{field:.1f} {g:.3f} {bound*mev:.3f} "
          f"{free_density(g, bound):.3e}")
print(f"5 T density at fixed zero-field binding = {n_fixed:.3e} cm^-3")
print(f"density ratio n(0)/n(5 T) = {n_zero/n_five:.3e} (no unit)")
print(f"weak-field freeze-out limit, ground orbital only = {kelvin_unit/6:.3f} K")
print(f"binding growth per ln(gamma) at 5 T = {growth5:.4f} Ha*")
print(f"freeze-out limit at 5 T, ground orbital only = {growth5*kelvin_unit:.3f} K")
print(f"rms rho at 0 T = {np.sqrt(rho2_0)*length_unit*1e9:.2f} nm")
print(f"rms z at 0 T = {np.sqrt(z2_0)*length_unit*1e9:.2f} nm")
print(f"rms rho at 5 T = {np.sqrt(rho2_5)*length_unit*1e9:.2f} nm")
print(f"rms z at 5 T = {np.sqrt(z2_5)*length_unit*1e9:.2f} nm")
volume_ratio = rho2_5 * np.sqrt(z2_5) / (rho2_0 * np.sqrt(z2_0))
print(f"orbital volume ratio, 5 T/0 T = {volume_ratio:.5f} (no unit)")
excited_weight = 4 * np.exp(-0.375 / thermal)
print(f"omitted n=2 weight at 0 T = {excited_weight:.4f} (no unit)")
print("checks complete")
```

Output:

```
effective mass = 0.015 m_e
relative permittivity = 16.0
temperature = 2.0 K
donor density = 1.0e+13 cm^-3
acceptor density = 5.0e+12 cm^-3
effective Hartree = 1.5944 meV
effective Rydberg = 0.7972 meV
effective Bohr radius = 56.45 nm
field at gamma=1 = 0.2066 T
thermal energy = 0.1081 Ha*
N_D^(1/3) a* = 0.122 (no unit)
Binding in Ha*: gamma, full, weak, matched, ln^2/2
0.1 0.5475 0.5475 1.0342 2.6509
1.0 0.8312 1.026 1.3911 0.0000
10.0 1.7478 2741 2.2024 2.6509
100.0 3.7898 2.76e+07 4.0407 10.6038
1000.0 7.6624 2.76e+11 7.7441 23.8585
largest relative basis change = 1.5e-05 (no unit)
Landau-average binding in Ha*: gamma, value
10 1.6685
100 3.7468
1000 7.6403
Full minus matched kappa, magnitude in 1/a*
gamma=1e+02: 0.08969
gamma=1e+03: 0.02082
gamma=1e+04: 0.00057
1D matching error ratio, 1e6/1e8 = 5.88 (no unit)
Matched binding / (ln^2/2), no unit
ln(gamma)=1e+02: 0.80590
ln(gamma)=1e+04: 0.99607
ln(gamma)=1e+06: 0.99994
Field/T, gamma, binding/meV, free density/cm^-3
0.0 0.000 0.797 1.173e+11
0.2 0.968 1.313 5.394e+10
0.5 2.420 1.732 1.210e+10
1.0 4.841 2.177 1.834e+09
2.0 9.681 2.756 1.276e+08
5.0 24.203 3.769 8.928e+05
5 T density at fixed zero-field binding = 3.790e+12 cm^-3
density ratio n(0)/n(5 T) = 1.314e+05 (no unit)
weak-field freeze-out limit, ground orbital only = 3.084 K
binding growth per ln(gamma) at 5 T = 0.8031 Ha*
freeze-out limit at 5 T, ground orbital only = 14.859 K
rms rho at 0 T = 79.83 nm
rms z at 0 T = 56.45 nm
rms rho at 5 T = 15.68 nm
rms z at 5 T = 26.04 nm
orbital volume ratio, 5 T/0 T = 0.01780 (no unit)
omitted n=2 weight at 0 T = 0.1246 (no unit)
checks complete
```
